# How fast a perpendicular polarizer turns an in-plane magnetic layer: a program that tests the result

```python
"""
Result under test: a perpendicular-polarizer torque b (field units, T) turns an
in-plane layer with effective magnetization field Bd (T) by 90 degrees in
    t90 = arccosh(exp(pi*b/(2*Bd)))/(gamma*b)  ~  sqrt(pi/(b*Bd))/gamma
without damping or in-plane anisotropy, starting at rest along +x.
Symbols: gamma gyromagnetic ratio, rad/(ps T); m unit magnetization; mz its
out-of-plane part; psi clockwise in-plane angle; Bk in-plane anisotropy field, T;
alpha Gilbert damping; rise linear current rise time, ps; eta spin efficiency.
The closed forms are compared with integration of the full vector equation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar

gamma_si = const.physical_constants["electron gyromag. ratio"][0]
gamma = gamma_si * 1e-12
mu0 = const.physical_constants["vacuum mag. permeability"][0]


def run(b, Bd, Bk=0.0, alpha=0.0, rise=0.0, mz0=0.0, psi0=0.0,
        t_end=500.0, direction=-1):
    """Integrate the vector equation until mx changes sign.
    Returns (crossing time in ps or nan, last m)."""
    def rhs(t, m):
        x, y, z = m
        drive = b * min(t / rise, 1.0) if rise > 0 else b
        bx, bz = Bk * x, -Bd * z
        tx = gamma * (-y * bz - drive * z * x)
        ty = gamma * (x * bz - z * bx - drive * z * y)
        tz = gamma * (y * bx + drive * (1 - z * z))
        norm = 1 + alpha**2
        return [(tx + alpha * (y * tz - z * ty)) / norm,
                (ty + alpha * (z * tx - x * tz)) / norm,
                (tz + alpha * (x * ty - y * tx)) / norm]

    def hard_axis(t, m):
        return m[0]
    hard_axis.terminal = True
    hard_axis.direction = direction
    c = np.sqrt(1 - mz0**2)
    start = [c * np.cos(psi0), -c * np.sin(psi0), mz0]
    sol = solve_ivp(rhs, (0, t_end), start, method="DOP853", rtol=1e-9,
                    atol=1e-11, max_step=10.0, events=hard_axis)
    assert sol.success
    hits = sol.t_events[0]
    return (hits[0] if len(hits) else np.nan), sol.y[:, -1]


# Inputs: round, rough values for a metallic spin-valve memory pillar.
# Ms = Bd/mu0 is the infinite-film value; with shape anisotropy alone, this
# ellipse would need Ms, and so the current density, about 17 % higher
b, Bd, Bk, alpha, rise = 0.020, 1.0, 0.020, 0.01, 50.0
length, width, thick = 120e-9, 80e-9, 3e-9
eta, temperature = 0.3, 300.0
Ms = Bd / mu0
area = np.pi * length * width / 4
moment = Ms * area * thick
kT = const.k * temperature

# Ideal rotation: closed form against the full equation
t_exact = np.arccosh(np.exp(np.pi * b / (2 * Bd))) / (gamma * b)
t_short = np.sqrt(np.pi / (b * Bd)) / gamma
t_ode, m_end = run(b, Bd)
mz_end = np.tanh(gamma * b * t_exact)
assert abs(t_ode / t_exact - 1) < 1e-6
assert abs(m_end[2] - mz_end) < 1e-6
for t_part in (20.0, 45.0):
    _, m_part = run(b, Bd, t_end=t_part)
    psi_part = -np.arctan2(m_part[1], m_part[0])
    psi_formula = Bd / b * np.log(np.cosh(gamma * b * t_part))
    assert abs(psi_part - psi_formula) < 1e-6

# Short-time law, its leading correction, and its scaling (small b/Bd)
correction = np.pi * b / (12 * Bd)
assert abs((t_ode / t_short - 1) / correction - 1) < 0.02
t_weak, _ = run(b / 4, Bd)
t_soft, _ = run(b, Bd / 4)
assert abs(t_weak / t_ode - 2) < 0.02
assert abs(t_soft / t_ode - 2) < 0.06

# Without the demagnetizing field the torque only tilts the layer
_, m_tilt = run(b, 0.0, t_end=t_exact)
psi_tilt = -np.arctan2(m_tilt[1], m_tilt[0])
assert abs(psi_tilt) < 1e-9 and m_tilt[2] > 0.2

# Current needed; spin count against the integrated tilt (saturation ~2 %)
J = 2 * const.e * Ms * thick * b / (const.hbar * eta)
electrons = J * area * t_exact * 1e-12 / const.e
tilt_from_count = electrons * eta * const.hbar / 2 / (moment / gamma_si)
assert abs(tilt_from_count / m_end[2] - 1) < 0.03

# In-plane anisotropy: energy integral, dropping terms of order Bk/Bd, b/Bd
def slow_time(u):
    psi = u * u
    return 2 * u / np.sqrt(2 * Bd * (b * psi - Bk / 2 * np.sin(psi)**2))


t_energy = quad(slow_time, 0, np.sqrt(np.pi / 2))[0] / gamma
t_aniso, m_aniso = run(b, Bd, Bk=Bk)
assert abs(t_energy / t_aniso - 1) < 0.02
best = minimize_scalar(lambda p: -np.sin(p)**2 / (2 * p),
                       bounds=(0.5, 1.5), method="bounded")
threshold = -best.fun * Bk
assert np.isnan(run(0.9 * threshold, Bd, Bk=Bk, t_end=3000.0)[0])
assert np.isfinite(run(1.1 * threshold, Bd, Bk=Bk, t_end=3000.0)[0])

# Damping: leading formula, next orders are a few per cent of the shift
t_damp, _ = run(b, Bd, alpha=alpha)
damp_formula = alpha * gamma * Bd * t_exact / 6
assert abs((t_damp / t_exact - 1) / damp_formula - 1) < 0.10

# Finite current rise: small-tilt formula
t_rise, _ = run(b, Bd, rise=rise)
t_rise_formula = rise / 2 + np.sqrt(t_exact**2 - rise**2 / 12)
assert abs(t_rise_formula / t_rise - 1) < 0.015
t_all, _ = run(b, Bd, Bk=Bk, alpha=alpha, rise=rise)
assert t_all > max(t_aniso, t_damp, t_rise)

# Thermal starting spread: equipartition against Boltzmann sums in one well
sigma_psi = np.sqrt(kT / (moment * Bk))
sigma_mz = np.sqrt(kT / (moment * (Bd + Bk)))
zz, pp = np.meshgrid(np.linspace(-0.15, 0.15, 401),
                     np.linspace(-np.pi / 2, np.pi / 2, 801))
energy = 0.5 * moment * (Bd * zz**2 + Bk * (1 - (1 - zz**2) * np.cos(pp)**2))
weight = np.exp(-energy / kT)
rms_psi = np.sqrt((weight * pp**2).sum() / weight.sum())
rms_mz = np.sqrt((weight * zz**2).sum() / weight.sum())
assert abs(rms_psi / sigma_psi - 1) < 0.03
assert abs(rms_mz / sigma_mz - 1) < 0.03
dt_mz = sigma_mz / (gamma * b)
dt_psi = t_exact * sigma_psi / np.pi
ode_mz = (run(b, Bd, mz0=-sigma_mz)[0] - run(b, Bd, mz0=sigma_mz)[0]) / 2
ode_psi = (run(b, Bd, psi0=-sigma_psi)[0]
           - run(b, Bd, psi0=sigma_psi)[0]) / 2
assert abs(ode_mz / dt_mz - 1) < 0.03
assert abs(ode_psi / dt_psi - 1) < 0.03
spread = np.hypot(dt_mz, dt_psi)
barrier = moment * Bk / 2 / kT

# Oersted field at the edge of an equal-area round column: sum over filaments
radius = np.sqrt(length * width) / 2
oersted = mu0 * J * radius / 2
filaments = quad(lambda a: np.cos(a) * 2 * radius * np.cos(a),
                 -np.pi / 2, np.pi / 2)[0] * mu0 * J / (2 * np.pi)
assert abs(filaments / oersted - 1) < 1e-8

# Pulse stopped at 90 degrees: does the layer run past the next hard axis?
# The drive up to 90 degrees is undamped; damping acts only after the pulse.
# The layer is then already at the top of the barrier, so an energy ratio above 1
# is not the condition for running on: the loss by damping decides
energy_ratio = Bd * m_aniso[2]**2 / Bk
t_coast, _ = run(0.0, Bd, Bk=Bk, alpha=alpha, mz0=m_aniso[2],
                 psi0=np.pi / 2, direction=1)
assert energy_ratio > 1 and np.isfinite(t_coast)

print(f"torque strength b: {b*1e3:.0f} mT")
print(f"effective magnetization field Bd: {Bd:.1f} T")
print(f"gyromagnetic ratio: {gamma:.5f} rad/(ps T)")
print(f"tilt rate gamma*b: {gamma*b*1e3:.3f} per ns")
print(f"90-degree time, short-time law: {t_short:.2f} ps")
print(f"90-degree time, closed form: {t_exact:.2f} ps")
print(f"90-degree time, vector equation: {t_ode:.2f} ps")
print(f"leading correction to short-time law: {correction*100:.2f} %")
print(f"mz at 90 degrees: {mz_end:.4f}")
print(f"tilt out of plane at 90 degrees: {np.degrees(np.arcsin(mz_end)):.1f} deg")
print(f"in-plane turn with Bd = 0, same time: {abs(np.degrees(psi_tilt)):.1f} deg")
print(f"90-degree time with b = {b*250:.0f} mT: {t_weak:.1f} ps")
print(f"90-degree time with Bd = {Bd/4:.2f} T: {t_soft:.1f} ps")
print(f"layer: {length*1e9:.0f} x {width*1e9:.0f} x {thick*1e9:.0f} nm")
print(f"saturation magnetization: {Ms/1e3:.0f} kA/m")
print(f"spin efficiency: {eta:.1f} (dimensionless)")
print(f"current density: {J*1e-4:.2e} A/cm2")
print(f"pillar current: {J*area*1e3:.2f} mA")
print(f"Oersted field at edge: {oersted*1e3:.1f} mT")
print(f"in-plane anisotropy field Bk: {Bk*1e3:.0f} mT")
print(f"undamped threshold b/Bk: {-best.fun:.4f} (dimensionless)")
print(f"undamped threshold b: {threshold*1e3:.2f} mT")
print(f"time with anisotropy, energy integral: {t_energy:.1f} ps")
print(f"time with anisotropy, vector equation: {t_aniso:.1f} ps")
print(f"damping alpha: {alpha:.2f} (dimensionless)")
print(f"time with damping only: {t_damp:.2f} ps")
print(f"relative delay by damping, formula: {damp_formula*100:.2f} %")
print(f"current rise time: {rise:.0f} ps")
print(f"time with current rise only: {t_rise:.1f} ps")
print(f"time with current rise, formula: {t_rise_formula:.1f} ps")
print(f"time with anisotropy, damping and rise: {t_all:.1f} ps")
print(f"temperature: {temperature:.0f} K")
print(f"anisotropy barrier: {barrier:.1f} kT")
print(f"rms starting in-plane angle: {np.degrees(sigma_psi):.2f} deg")
print(f"rms starting mz: {sigma_mz:.4f} (dimensionless)")
print(f"rms time shift from starting mz: {dt_mz:.2f} ps")
print(f"rms time shift from starting angle: {dt_psi:.2f} ps")
print(f"combined rms time spread from thermal start: {spread:.2f} ps")
print(f"mz at 90 degrees with anisotropy: {m_aniso[2]:.4f}")
print(f"out-of-plane energy / barrier at 90 deg: {energy_ratio:.2f}")
print(f"coasting time from 90 to 270 deg, pulse off: {t_coast:.1f} ps")
print("all tests passed")
```

Running it gives:

```
torque strength b: 20 mT
effective magnetization field Bd: 1.0 T
gyromagnetic ratio: 0.17609 rad/(ps T)
tilt rate gamma*b: 3.522 per ns
90-degree time, short-time law: 71.18 ps
90-degree time, closed form: 71.55 ps
90-degree time, vector equation: 71.55 ps
leading correction to short-time law: 0.52 %
mz at 90 degrees: 0.2468
tilt out of plane at 90 degrees: 14.3 deg
in-plane turn with Bd = 0, same time: 0.0 deg
90-degree time with b = 5 mT: 142.5 ps
90-degree time with Bd = 0.25 T: 145.4 ps
layer: 120 x 80 x 3 nm
saturation magnetization: 796 kA/m
spin efficiency: 0.3 (dimensionless)
current density: 4.84e+07 A/cm2
pillar current: 3.65 mA
Oersted field at edge: 14.9 mT
in-plane anisotropy field Bk: 20 mT
undamped threshold b/Bk: 0.3623 (dimensionless)
undamped threshold b: 7.25 mT
time with anisotropy, energy integral: 79.7 ps
time with anisotropy, vector equation: 79.7 ps
damping alpha: 0.01 (dimensionless)
time with damping only: 73.00 ps
relative delay by damping, formula: 2.10 %
current rise time: 50 ps
time with current rise only: 95.0 ps
time with current rise, formula: 95.1 ps
time with anisotropy, damping and rise: 107.5 ps
temperature: 300 K
anisotropy barrier: 43.5 kT
rms starting in-plane angle: 6.15 deg
rms starting mz: 0.0150 (dimensionless)
rms time shift from starting mz: 4.26 ps
rms time shift from starting angle: 2.44 ps
combined rms time spread from thermal start: 4.92 ps
mz at 90 degrees with anisotropy: 0.2038
out-of-plane energy / barrier at 90 deg: 2.08
coasting time from 90 to 270 deg, pulse off: 84.9 ps
all tests passed
```
